# Donor density from the capacitance of a thin depleted passive oxide: verification in Python

```python
"""Capacitance of a depleted n-type passive oxide film of finite thickness.

Result under test: with U measured from flat band,
    1/C^2 = 2 (U - V_T) / (eps q N) + 1/C_H^2
once psi is well above V_T and while the depletion edge stays a few
Debye lengths from the metal; far beyond full depletion 1/C tends to
L/eps + 1/C_H, which holds no donor density.
N donor density, L film thickness, eps permittivity, V_T = kT/q,
C_H Helmholtz capacitance, psi band bending in the oxide, C per area.
The film is solved from the Poisson-Boltzmann equation with a neutral
metal contact. SI units inside, engineering units in the printout.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q, kB, hbar = const.e, const.k, const.hbar
T = 298.15
VT = kB * T / q
eps_r = 50.0
eps = eps_r * const.epsilon_0
N = 5e25
L = 15e-9
CH = 0.20
growth = 2.5e-9            # thickness gained per volt above formation
gap = 3.2                  # eV, rough
mass = 1.0 * const.m_e     # rough effective mass
beta = 1e10                # V m^5 / C^3, assumed dielectric nonlinearity


def film_response(psi, thickness, donors):
    """Charge and small-signal capacitance of the oxide, per area."""
    debye = np.sqrt(eps * VT / (q * donors))
    ell, v, n = thickness / debye, psi / VT, 2000
    h = ell / n
    x = h * np.arange(1, n)
    if v < ell**2 / 2:
        s = 0.5 * np.maximum(np.sqrt(2 * v) - x, 0.0)**2
    else:
        s = (ell - x)**2 / 2 + (v - ell**2 / 2) * (ell - x) / ell
    bands = np.ones((3, n - 1))
    for _ in range(80):
        left = np.concatenate(([v], s[:-1]))
        right = np.concatenate((s[1:], [0.0]))
        residual = left - 2 * s + right - h**2 * (1 - np.exp(-s))
        bands[1] = -2 - h**2 * np.exp(-s)
        step = solve_banded((1, 1), bands, -residual)
        s = s + step
        if np.max(np.abs(step)) < 1e-6:
            break
    else:
        raise RuntimeError("Newton iteration did not converge")
    # linear response of the potential to a unit change at the surface
    bands[1] = -2 - h**2 * np.exp(-s)
    source = np.zeros(n - 1)
    source[0] = -1.0
    t = solve_banded((1, 1), bands, source)
    field = (v - s[0]) / h + h / 2 * (1 - np.exp(-v))
    response = (1 - t[0]) / h + h / 2 * np.exp(-v)
    return eps * VT / debye * field, eps / debye * response


def electrode(psi, thickness=L, donors=N, helmholtz=CH):
    """Electrode potential from flat band and total capacitance."""
    charge, c_ox = film_response(psi, thickness, donors)
    return psi + charge / helmholtz, 1 / (1 / c_ox + 1 / helmholtz)


def donors_from_slope(slope):
    return 2 / (eps * q * slope)


def local_donors(psi, **kw):
    d = 0.2 * VT
    u1, c1 = electrode(psi - d, **kw)
    u2, c2 = electrode(psi + d, **kw)
    return donors_from_slope((c2**-2 - c1**-2) / (u2 - u1))


def fit_sweep(psi_values):
    data = np.array([electrode(p) for p in psi_values])
    u, y = data[:, 0], data[:, 1]**-2
    slope, offset = np.polyfit(u, y, 1)
    r2 = np.corrcoef(u, y)[0, 1]**2
    return donors_from_slope(slope), -offset / slope, r2, u[0], u[-1]


# ---- derived scales
debye = np.sqrt(eps * VT / (q * N))
psi_L = VT + q * N * L**2 / (2 * eps)
U_L = psi_L + q * N * L / CH
W_end = L - 3 * debye
psi_end = VT + q * N * W_end**2 / (2 * eps)
U_end = psi_end + q * N * W_end / CH
U0 = VT - eps * q * N / (2 * CH**2)
psi_max = 2.9

# ---- closed capacitance formula at weak band bending
v = 2.0
c_formula = (eps / debye * (1 - np.exp(-v))
             / np.sqrt(2 * (v - 1 + np.exp(-v))))
Q_weak, c_weak = film_response(v * VT, L, N)
assert abs(c_weak / c_formula - 1) < 1e-3
Q_formula = np.sqrt(2 * eps * q * N * VT * (v - 1 + np.exp(-v)))
assert abs(Q_weak / Q_formula - 1) < 1e-3

# ---- straight part returns donor density and intercept
N_fit, U0_fit, r2_fit, ua, ub = fit_sweep(np.linspace(0.3, psi_end, 15))
assert abs(N_fit / N - 1) < 0.01
assert abs(U0_fit - U0) < 3e-3

# ---- a constant series capacitance leaves the local slope unchanged
for p in (0.5, psi_L):
    bare = local_donors(p, helmholtz=np.inf)
    assert abs(local_donors(p) / bare - 1) < 1e-3

# ---- thickness causes the break: a film twice as thick stays linear
N_at_L = local_donors(psi_L)
N_thick = local_donors(psi_L, thickness=2 * L)
assert N_at_L > 1.3 * N
assert abs(N_thick / N - 1) < 5e-3
N_at_end = local_donors(psi_end)
assert abs(N_at_end / N - 1) < 0.03

# ---- plateau is eps/L whatever the donor density
for donors in (N, N / 2):
    c_deep = film_response(5 * psi_L, L, donors)[1]
    assert abs(c_deep * L / eps - 1) < 1e-3
C_plateau = 1 / (L / eps + 1 / CH)
U_max, C_max = electrode(psi_max)
assert abs(C_max / C_plateau - 1) < 0.02
assert local_donors(psi_max) > 4 * N

# ---- a fit across the kink overestimates the donor density
N_wide, _, r2_wide, uc, ud = fit_sweep(np.linspace(1.0, psi_max, 20))
assert N_wide > 1.4 * N

# ---- donor-free growing film imitates donors
rise = np.linspace(0, 1, 21)
c_grow = 1 / ((L + growth * rise) / eps + 1 / CH)
N_false = donors_from_slope(np.polyfit(rise, c_grow**-2, 1)[0])
r2_false = np.corrcoef(rise, c_grow**-2)[0, 1]**2
C_mid = 1 / ((L + growth / 2) / eps + 1 / CH)
assert abs(N_false * q * growth / C_mid - 1) < 1e-6


# ---- permittivity that falls with field
def bending(width):
    def field(x):
        D = q * N * (width - x)
        return D / eps + beta * D**3
    return quad(field, 0, width, epsabs=0, epsrel=1e-12)[0]


def inverse_c(width):
    d = 1e-3 * width
    return (bending(width + d) - bending(width - d)) / (2 * d * q * N)


def nonlinear_ratio(width):
    return 1 / (1 + 3 * eps * beta * (q * N * width)**2)


for width in (0.5 * L, L):
    d = 1e-3 * width
    slope = ((inverse_c(width + d)**2 - inverse_c(width - d)**2)
             / (bending(width + d) - bending(width - d)))
    found = donors_from_slope(slope) / N
    assert abs(found / nonlinear_ratio(width) - 1) < 1e-4

# ---- degeneracy of the conduction electrons
Nc = 2 * (mass * kB * T / (2 * np.pi * hbar**2))**1.5


def fermi(power, eta):
    return quad(lambda x: x**power / (1 + np.exp(x - eta)), 0, 80,
                limit=200)[0]


def density(eta):
    return 2 / np.sqrt(np.pi) * fermi(0.5, eta)


def pressure(eta):
    return 4 / (3 * np.sqrt(np.pi)) * fermi(1.5, eta)


eta = brentq(lambda e: density(e) - N / Nc, -10, 20)
dP = (pressure(eta + 1e-2) - pressure(eta - 1e-2)) / 2e-2
assert abs(dP / density(eta) - 1) < 1e-4
offset_deg = VT * pressure(eta) / density(eta)
dn = (density(eta + 1e-2) - density(eta - 1e-2)) / 2e-2
screen_deg = debye * np.sqrt(density(eta) / dn)

# ---- band-edge tunnelling through a sharp-edge parabolic barrier
# The Poisson-Boltzmann tail widens the real barrier, and thermally excited
# electrons dominate the passage, so this factor does not measure leakage.
psi_t = 0.5
W_t = np.sqrt(2 * eps * psi_t / (q * N))
wkb = 2 / hbar * quad(lambda z: W_t * np.sqrt(
    2 * mass * q * psi_t * (1 - z)**2), 0, 1)[0]
assert abs(wkb * hbar / (W_t * np.sqrt(2 * mass * q * psi_t)) - 1) < 1e-8

# ---- holes at the surface and peak field at the end of the sweep
margin = gap + eta * VT - psi_max
holes = Nc * np.exp(-margin / VT)
peak = film_response(psi_max, L, N)[0] / eps
assert holes < 1e-3 * N and peak < 1 / growth

cc = 1e-6
print("INPUTS (rough, anodic TiO2 regime)")
print(f"relative permittivity {eps_r:.0f}; temperature {T:.2f} K")
print(f"donor density N = {N*cc:.2e} cm^-3; thickness L = {L*1e9:.1f} nm")
print(f"Helmholtz capacitance = {CH*100:.1f} uF/cm2")
print(f"growth = {growth*1e9:.2f} nm/V; gap = {gap:.1f} eV")
print(f"effective mass = {mass/const.m_e:.1f} electron masses")
print(f"nonlinearity beta = {beta:.1e} V m^5/C^3")
print("SCALES (potentials from flat band)")
print(f"thermal voltage = {VT*1e3:.2f} mV; Debye length = {debye*1e9:.3f} nm")
print(f"slope 2/(eps q N) = {2/(eps*q*N)/1e4:.5f} cm^4/uF^2 per V")
print(f"predicted intercept U_0 = {U0*1e3:.2f} mV")
print(f"full depletion: psi_L = {psi_L:.3f} V, U_L = {U_L:.3f} V")
print(f"edge 3 Debye lengths from metal: W = {W_end*1e9:.2f} nm")
print(f"  there psi = {psi_end:.3f} V, U = {U_end:.3f} V")
print(f"  there local N_app/N = {N_at_end/N:.4f}")
print(f"at psi_L: N_app/N = {N_at_L/N:.3f}; film 2L: {N_thick/N:.4f}")
print(f"oxide plateau eps/L = {eps/L*100:.3f} uF/cm2")
print(f"total plateau C = {C_plateau*100:.3f} uF/cm2")
print("SWEEP: psi (V), U (V), C (uF/cm2), 1/C^2 (cm^4/uF^2), N_app (cm^-3)")
for p in (0.3, 0.6, 0.9, 1.2, 1.5, 1.8, 2.1, 2.5, psi_max):
    u, c = electrode(p)
    print(f"  {p:.2f}  {u:.3f}  {c*100:.3f}  {(c*100)**-2:.5f}"
          f"  {local_donors(p)*cc:.3e}")
print("FITS")
print(f"U = {ua:.3f} to {ub:.3f} V: N = {N_fit*cc:.3e} cm^-3")
print(f"  intercept = {U0_fit*1e3:.2f} mV, R^2 = {r2_fit:.6f}")
print(f"U = {uc:.3f} to {ud:.3f} V: N = {N_wide*cc:.3e} cm^-3")
print(f"  R^2 = {r2_wide:.4f}")
print(f"donor-free film growing over 1 V: N = {N_false*cc:.3e} cm^-3")
print(f"  R^2 = {r2_false:.6f}, mid-sweep C = {C_mid*100:.3f} uF/cm2")
print("NEGLECTED EFFECTS")
print(f"falling permittivity, N_app/N at W = {W_end*1e9:.2f} nm: "
      f"{nonlinear_ratio(W_end):.3f}")
print(f"  at W = L: {nonlinear_ratio(L):.3f}")
print(f"band density of states = {Nc*cc:.2e} cm^-3; N/Nc = {N/Nc:.2f}")
print(f"degenerate offset replacing V_T = {offset_deg*1e3:.1f} mV")
print(f"degenerate screening length = {screen_deg*1e9:.2f} nm")
print(f"band-edge tunnelling, sharp-edge parabola, psi = {psi_t:.1f} V: width {W_t*1e9:.2f} nm, "
      f"exponent {wkb:.1f}")
print(f"  transmission factor (no thermal excitation) = {np.exp(-wkb):.1e}")
print(f"surface holes at sweep end = {holes*cc:.1e} cm^-3")
print(f"peak field at sweep end = {peak*1e-8:.2f} MV/cm")
print(f"growth field = {1/growth*1e-8:.2f} MV/cm")
print(f"mean donor spacing N^(-1/3) = {N**(-1/3)*1e9:.2f} nm")
print("all good")
```

Printed output:

```
INPUTS (rough, anodic TiO2 regime)
relative permittivity 50; temperature 298.15 K
donor density N = 5.00e+19 cm^-3; thickness L = 15.0 nm
Helmholtz capacitance = 20.0 uF/cm2
growth = 2.50 nm/V; gap = 3.2 eV
effective mass = 1.0 electron masses
nonlinearity beta = 1.0e+10 V m^5/C^3
SCALES (potentials from flat band)
thermal voltage = 25.69 mV; Debye length = 1.192 nm
slope 2/(eps q N) = 0.05639 cm^4/uF^2 per V
predicted intercept U_0 = -18.64 mV
full depletion: psi_L = 2.061 V, U_L = 2.662 V
edge 3 Debye lengths from metal: W = 11.43 nm
  there psi = 1.207 V, U = 1.664 V
  there local N_app/N = 1.0079
at psi_L: N_app/N = 2.247; film 2L: 1.0000
oxide plateau eps/L = 2.951 uF/cm2
total plateau C = 2.572 uF/cm2
SWEEP: psi (V), U (V), C (uF/cm2), 1/C^2 (cm^4/uF^2), N_app (cm^-3)
  0.30  0.521  5.735  0.03041  5.001e+19
  0.60  0.919  4.348  0.05288  5.000e+19
  0.90  1.294  3.676  0.07401  5.003e+19
  1.20  1.656  3.255  0.09440  5.038e+19
  1.50  2.011  2.963  0.11390  5.315e+19
  1.80  2.361  2.765  0.13079  6.785e+19
  2.10  2.708  2.654  0.14197  1.238e+20
  2.50  3.169  2.597  0.14824  4.021e+20
  2.90  3.628  2.581  0.15010  1.317e+21
FITS
U = 0.521 to 1.664 V: N = 5.003e+19 cm^-3
  intercept = -19.21 mV, R^2 = 1.000000
U = 1.416 to 3.628 V: N = 8.907e+19 cm^-3
  R^2 = 0.8994
donor-free film growing over 1 V: N = 5.986e+19 cm^-3
  R^2 = 0.999666, mid-sweep C = 2.398 uF/cm2
NEGLECTED EFFECTS
falling permittivity, N_app/N at W = 11.43 nm: 0.900
  at W = L: 0.839
band density of states = 2.49e+19 cm^-3; N/Nc = 2.01
degenerate offset replacing V_T = 34.5 mV
degenerate screening length = 1.54 nm
band-edge tunnelling, sharp-edge parabola, psi = 0.5 V: width 7.43 nm, exponent 26.9
  transmission factor (no thermal excitation) = 2.0e-12
surface holes at sweep end = 5.3e+13 cm^-3
peak field at sweep end = 3.29 MV/cm
growth field = 4.00 MV/cm
mean donor spacing N^(-1/3) = 2.71 nm
all good
```
